# Paired Spectrum, Indefinite Metric and Left Eigenvectors of the Bethe-Salpeter Matrix: a program that tests the result

```python
"""
Result under test: for A = A^dagger, B = B^T the matrix
    H = [[A, B], [-B*, -A*]],   metric S = diag(1, -1),   M = S H,
has a spectrum closed under w -> -w* and w -> w*.  If M is positive definite,
all w are real and nonzero, positive modes can be scaled to X^+X - Y^+Y = 1,
partners are (Y*; X*) with metric norm -1, and left eigenvectors are S(X; Y).
The physical example is the singlet Bethe-Salpeter problem of a three-site
ring with a magnetic phase; X, Y are excitation and de-excitation amplitudes,
v the bare and W the static screened interaction.  Energies are in hartree.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eig, expm
from scipy.optimize import linear_sum_assignment

EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)


def metric(n):
    return np.diag(np.r_[np.ones(n), -np.ones(n)])


def block_matrix(A, B):
    return np.block([[A, B], [-B.conj(), -A.conj()]])


def set_distance(p, q):
    """Largest distance after the best one-to-one matching of two spectra."""
    cost = np.abs(p[:, None] - q[None, :])
    rows, cols = linear_sum_assignment(cost)
    return cost[rows, cols].max()


def metric_norms(V, S):
    return np.einsum("ik,ij,jk->k", V.conj(), S, V).real


def cfmt(values):
    return "  ".join(f"{complex(z):.5f}" for z in values)


def rfmt(values):
    return "  ".join(f"{float(x):.6f}" for x in values)


# ---------- physical example: H from the linearized commutator equation -----
hop, phase = 0.15, np.pi / 3
site = np.array([0.0, 0.1, 0.2])
h = np.diag(site).astype(complex)
h[0, 1] = h[1, 0] = h[1, 2] = h[2, 1] = -hop
h[2, 0] = -hop * np.exp(1j * phase)
h[0, 2] = np.conj(h[2, 0])
v = np.array([[0.40, 0.20, 0.15], [0.20, 0.40, 0.20], [0.15, 0.20, 0.40]])
screening = 2.0
W = v / screening

eps, C = np.linalg.eigh(h)
C = C * np.exp(-1j * np.angle(C[0]))      # first component real, positive
occ, emp = C[:, 0], C[:, 1:]
rho0 = np.outer(occ, occ.conj())
n = 2
S = metric(n)

basis = [np.outer(emp[:, a], occ.conj()) for a in range(n)]
basis += [np.outer(occ, emp[:, a].conj()) for a in range(n)]
H = np.zeros((2 * n, 2 * n), complex)
for col, drho in enumerate(basis):
    dV = np.diag(2 * v @ np.diag(drho)) - W * drho
    rate = h @ drho - drho @ h + dV @ rho0 - rho0 @ dV
    H[:, col] = [np.vdot(E, rate) for E in basis]

# explicit interaction sums for the two blocks
pair = emp.conj() * occ[:, None]
A = np.diag(eps[1:] - eps[0]) + 2 * pair.T @ v @ pair.conj()
A = A - np.einsum("ra,rb,rs,s->ab", emp.conj(), emp, W, np.abs(occ) ** 2)
B = 2 * pair.T @ v @ pair - np.einsum(
    "ra,r,rs,s,sb->ab", emp.conj(), occ, W, occ, emp.conj())
assert np.allclose(H, block_matrix(A, B), atol=1e-12)
assert np.allclose(A, A.conj().T, atol=1e-12)
assert np.allclose(B, B.T, atol=1e-12)
assert np.abs(B.imag).max() > 1e-4        # the example is truly complex

M = S @ H
stability = np.linalg.eigvalsh(M)
gap = eps[1] - eps[0]
assert np.allclose(M, M.conj().T, atol=1e-12)
assert stability[0] >= gap - W.max() > 0

# ---------- raw eigenvectors: pairing, norms, left vectors ------------------
w, left, right = eig(H, left=True, right=True)
assert np.abs(w.imag).max() < 1e-10
assert set_distance(w, -w) < 1e-10
raw_norm = metric_norms(right, S)
assert np.all(np.sign(raw_norm) == np.sign(w.real))
for k in range(2 * n):                    # equality in Cauchy-Schwarz
    overlap = abs(np.vdot(left[:, k], S @ right[:, k]))
    lengths = np.linalg.norm(left[:, k]) * np.linalg.norm(right[:, k])
    assert abs(overlap - lengths) < 1e-10

order = [k for k in np.argsort(w.real) if w[k].real > 0]
omega = w[order].real
modes = right[:, order] / np.sqrt(raw_norm[order])
for k in range(n):
    big = np.argmax(np.abs(modes[:n, k]))
    modes[:, k] *= np.exp(-1j * np.angle(modes[big, k]))
X, Y = modes[:n], modes[n:]
partners = np.vstack([Y.conj(), X.conj()])
assert np.allclose(H @ partners, -partners * omega, atol=1e-10)
V = np.hstack([modes, partners])
inverse = np.linalg.inv(V)
left_rows = np.block([[X.conj().T, -Y.conj().T], [-Y.T, X.T]])
assert np.allclose(inverse, left_rows, atol=1e-10)
assert np.allclose(X @ X.conj().T - Y.conj() @ Y.T, np.eye(n), atol=1e-10)
assert np.allclose(X @ Y.conj().T - Y.conj() @ X.T, 0, atol=1e-10)
metric_gram = V.conj().T @ S @ V
plain_gram = V.conj().T @ V
off_metric = np.abs(metric_gram - np.diag(np.diag(metric_gram))).max()
off_plain = np.abs(plain_gram - np.diag(np.diag(plain_gram))).max()
assert off_metric < 1e-10 and off_plain > 1e-3

# resolvent from the modes against direct inversion
z = 0.1 + 0.05j
direct = np.linalg.inv(z * np.eye(2 * n) - H)
summed = ((modes / (z - omega)) @ modes.conj().T
          - (partners / (z + omega)) @ partners.conj().T) @ S
resolvent_error = np.abs(direct - summed).max()
assert resolvent_error < 1e-9

# time evolution keeps the metric norm but not the ordinary norm
start = np.array([1, 0, 0, 0], complex)
times = np.linspace(0, 40, 81)
path = np.array([expm(-1j * H * t) @ start for t in times]).T
kept = metric_norms(path, S)
plain = np.sum(np.abs(path) ** 2, axis=0)
assert np.abs(kept - 1).max() < 1e-10 and plain.max() - 1 > 1e-4

tda = np.linalg.eigvalsh(A)
assert np.all(omega <= tda + 1e-12)

# ---------- random matrices: general and positive-definite cases ------------
size, samples, complex_modes = 4, 100, 0
SR = metric(size)
for _ in range(samples):
    G = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    F = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    AR, BR = (G + G.conj().T) / 2, (F + F.T) / 2
    HR = block_matrix(AR, BR)
    wr, vr = np.linalg.eig(HR)
    assert set_distance(wr, -wr.conj()) < 1e-6   # near-defective roots
    assert set_distance(wr, wr.conj()) < 1e-6
    unstable = np.abs(wr.imag) > 1e-2
    complex_modes += int(unstable.sum())
    assert np.all(np.abs(metric_norms(vr, SR)[unstable]) < 1e-8)
    lowest = np.linalg.eigvalsh(SR @ HR)[0]
    AR = AR + (0.1 - lowest) * np.eye(size)
    wr, vr = np.linalg.eig(block_matrix(AR, BR))
    assert np.abs(wr.imag).max() < 1e-8
    assert np.all(metric_norms(vr, SR) * wr.real > 0)
    positive = np.sort(wr.real[wr.real > 0])
    assert len(positive) == size
    assert np.all(positive <= np.linalg.eigvalsh(AR) + 1e-9)
assert complex_modes > 0

# ---------- degenerate case: modes from the Hermitian matrix K --------------
Q = np.linalg.qr(rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3)))[0]
HD = block_matrix(0.5 * np.eye(3, dtype=complex), 0.3 * Q @ Q.T)
SD = metric(3)
m, U = np.linalg.eigh(SD @ HD)
root = (U * np.sqrt(m)) @ U.conj().T
lam, u = np.linalg.eigh(root @ SD @ root)
VD = np.linalg.solve(root, u) * np.sqrt(np.abs(lam))
assert np.allclose(HD @ VD, VD * lam, atol=1e-10)
assert np.allclose(VD.conj().T @ SD @ VD, np.diag(np.sign(lam)), atol=1e-10)
assert np.ptp(lam[lam > 0]) < 1e-10 and np.sum(lam > 0) == 3

# ---------- one pair: stable and failing regimes ----------------------------
S1 = metric(1)


def one_pair(a, b):
    """Eigenvalue with largest sum Re w + Im w, and its unit vector."""
    vals, vecs = np.linalg.eig(block_matrix(np.array([[a + 0j]]),
                                            np.array([[b + 0j]])))
    k = np.argmax(vals.real + vals.imag)
    return vals[k], vecs[:, k], metric_norms(vecs[:, [k]], S1)[0]


a1, b1 = 0.5, 0.3
w1, vec1, norm1 = one_pair(a1, b1)
x2, y2 = np.abs(vec1) ** 2 / norm1
root1 = np.sqrt(a1 ** 2 - b1 ** 2)
assert abs(w1 - root1) < 1e-12
assert abs(x2 - (a1 + root1) / (2 * root1)) < 1e-12
assert abs(y2 - (a1 - root1) / (2 * root1)) < 1e-12
w2, _, norm2 = one_pair(b1, a1)
assert abs(w2 - 1j * root1) < 1e-12 and abs(norm2) < 1e-12
w3, _, norm3 = one_pair(-a1, b1)
assert w3.real > 0 and norm3 < 0
HJ = block_matrix(np.array([[b1 + 0j]]), np.array([[b1 + 0j]]))
jordan_rank = np.linalg.matrix_rank(HJ)
assert jordan_rank == 1 and np.allclose(HJ @ HJ, 0, atol=1e-15)

A4 = np.diag([0.2, -0.1]).astype(complex)
B4 = np.array([[0, 0.1], [0.1, 0]], complex)
w4, v4 = np.linalg.eig(block_matrix(A4, B4))
assert np.all(np.abs(w4.real) > 0.1) and np.all(np.abs(w4.imag) > 0.05)
assert set_distance(w4, -w4) < 1e-10 and set_distance(w4, w4.conj()) < 1e-10
assert np.abs(metric_norms(v4, metric(2))).max() < 1e-10

# ---------- printed numbers --------------------------------------------------
print("Ring: site energies (hartree):", rfmt(site))
print(f"hopping (hartree): {hop:.2f}; phase on bond 3-1 (rad): {phase:.6f}")
print("v on-site, 12, 23, 13 (hartree):",
      rfmt([v[0, 0], v[0, 1], v[1, 2], v[0, 2]]))
print(f"W = v / {screening:.1f}; largest W (hartree): {W.max():.3f}")
print("orbital energies (hartree):", rfmt(eps))
for k in range(3):
    print(f"orbital {k + 1} on sites 1-3:", cfmt(C[:, k]))
for k in range(n):
    print(f"A row {k + 1} (hartree):", cfmt(A[k]))
for k in range(n):
    print(f"B row {k + 1} (hartree):", cfmt(B[k]))
print("eigenvalues of M (hartree):", rfmt(stability))
print(f"orbital gap minus largest W (hartree): {gap - W.max():.6f}")
print("all eigenvalues of H (hartree):", rfmt(np.sort(w.real)))
print("Tamm-Dancoff energies (hartree):", rfmt(tda))
print("full energies (eV):", rfmt(omega * EV))
print("Tamm-Dancoff energies (eV):", rfmt(tda * EV))
print("Tamm-Dancoff minus full (eV):", rfmt((tda - omega) * EV))
for k in range(n):
    xx, yy = np.sum(np.abs(X[:, k])**2), np.sum(np.abs(Y[:, k])**2)
    print(f"mode {k + 1} X:", cfmt(X[:, k]))
    print(f"mode {k + 1} Y:", cfmt(Y[:, k]))
    print(f"mode {k + 1} X+X, Y+Y, difference:", rfmt([xx, yy, xx - yy]))
    print(f"mode {k + 1} left row from inverse:", cfmt(inverse[k]))
print("metric norms of modes 1, 2 and partners 1, 2:",
      rfmt(np.diag(metric_gram).real))
print(f"largest off-diagonal metric overlap: {off_metric:.1e}")
print(f"largest off-diagonal ordinary overlap (metric-normalized vectors): {off_plain:.6f}")
print(f"resolvent at z = {z:.2f} hartree, error (1/hartree): "
      f"{resolvent_error:.1e}")
print(f"evolution to t = {times[-1]:.0f} a.u.: metric norm drift "
      f"{np.abs(kept - 1).max():.1e}, largest v+v {plain.max():.6f}")
print(f"random test: {samples} matrices of each kind, n = {size}, "
      f"non-real modes found: {complex_modes}")
print("degenerate test, positive energies (hartree):", rfmt(lam[lam > 0]))
print(f"one pair a={a1}, b={b1} hartree: w = {w1.real:.6f} hartree, "
      f"|X|^2 = {x2:.6f}, |Y|^2 = {y2:.6f}")
print(f"one pair a={b1}, b={a1} hartree: Im w = {w2.imag:.6f} hartree, "
      f"|metric norm| = {abs(norm2):.1e}")
print(f"one pair a={-a1}, b={b1} hartree: w = {w3.real:.6f} hartree, "
      f"metric norm of unit vector = {norm3:.6f}")
print(f"one pair a=b={b1} hartree: rank of H = {jordan_rank}, "
      f"largest |H^2| = {np.abs(HJ @ HJ).max():.1e} hartree^2")
print("two pairs, A = diag(0.2, -0.1), B12 = 0.1 hartree:")
print("  eigenvalues (hartree):", cfmt(w4))
print("PASS")
```

It prints:

```
Ring: site energies (hartree): 0.000000  0.100000  0.200000
hopping (hartree): 0.15; phase on bond 3-1 (rad): 1.047198
v on-site, 12, 23, 13 (hartree): 0.400000  0.200000  0.200000  0.150000
W = v / 2.0; largest W (hartree): 0.200
orbital energies (hartree): -0.198034  0.144701  0.353333
orbital 1 on sites 1-3: 0.71322+0.00000j  0.52645+0.14457j  0.33278+0.28725j
orbital 2 on sites 1-3: 0.59096-0.00000j  -0.46253-0.46112j  -0.45312+0.13742j
orbital 3 on sites 1-3: 0.37694+0.00000j  -0.27098+0.44939j  0.08072-0.75896j
A row 1 (hartree): 0.36109-0.00000j  0.02884+0.01012j
A row 2 (hartree): 0.02884-0.01012j  0.54982+0.00000j
B row 1 (hartree): 0.07435-0.00986j  0.08500+0.01727j
B row 2 (hartree): 0.08500+0.01727j  -0.00346-0.02989j
eigenvalues of M (hartree): 0.271236  0.364564  0.557923  0.628103
orbital gap minus largest W (hartree): 0.142735
all eigenvalues of H (hartree): -0.543931  -0.342230  0.342230  0.543931
Tamm-Dancoff energies (hartree): 0.356267  0.554646
full energies (eV): 9.312564  14.801123
Tamm-Dancoff energies (eV): 9.694506  15.092689
Tamm-Dancoff minus full (eV): 0.381942  0.291565
mode 1 X: 1.00149+0.00000j  -0.10930+0.05411j
mode 1 Y: -0.09060-0.02561j  -0.09140+0.02511j
mode 1 X+X, Y+Y, difference: 1.017848  0.017848  1.000000
mode 1 left row from inverse: 1.00149+0.00000j  -0.10930-0.05411j  0.09060-0.02561j  0.09140+0.02511j
mode 2 X: 0.11739+0.05272j  0.99748+0.00000j
mode 2 Y: -0.10230+0.01430j  -0.00397-0.02894j
mode 2 X+X, Y+Y, difference: 1.011522  0.011522  1.000000
mode 2 left row from inverse: 0.11739-0.05272j  0.99748+0.00000j  0.10230+0.01430j  0.00397-0.02894j
metric norms of modes 1, 2 and partners 1, 2: 1.000000  1.000000  -1.000000  -1.000000
largest off-diagonal metric overlap: 2.3e-16
largest off-diagonal ordinary overlap (metric-normalized vectors): 0.203846
resolvent at z = 0.10+0.05j hartree, error (1/hartree): 3.2e-15
evolution to t = 40 a.u.: metric norm drift 6.7e-15, largest v+v 1.158643
random test: 100 matrices of each kind, n = 4, non-real modes found: 682
degenerate test, positive energies (hartree): 0.400000  0.400000  0.400000
one pair a=0.5, b=0.3 hartree: w = 0.400000 hartree, |X|^2 = 1.125000, |Y|^2 = 0.125000
one pair a=0.3, b=0.5 hartree: Im w = 0.400000 hartree, |metric norm| = 1.1e-16
one pair a=-0.5, b=0.3 hartree: w = 0.400000 hartree, metric norm of unit vector = -0.800000
one pair a=b=0.3 hartree: rank of H = 1, largest |H^2| = 3.3e-18 hartree^2
two pairs, A = diag(0.2, -0.1), B12 = 0.1 hartree:
  eigenvalues (hartree): 0.15000+0.08660j  0.15000-0.08660j  -0.15000+0.08660j  -0.15000-0.08660j
PASS
```
